# Formation energy, eigenvalue and lattice energy of a self-consistent polaron: a numerical check

```python
"""
RESULT UNDER TEST
For one excess electron coupled linearly to a classical harmonic lattice,
    E_f - (eps - eps_c) = (1/N) sum_qv |B_qv|^2 hbar*omega_qv = S
at self-consistency.  E_f: formation energy from the band edge eps_c;
eps: polaron eigenvalue; S: lattice distortion energy; N: number of cells;
B_qv: phonon amplitudes computed from the Bloch coefficients A_nk.
Part 1 tests this on random crystals (hbar = 1, model energy units).
It follows the solution reached from a start in one cell.  This need not be
the lowest polaron, and in crystals 1 and 2 it is not; the identity holds at
every self-consistent solution.
Part 2 solves a large polaron with rough lithium-fluoride-like parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad, simpson
from scipy.linalg import eigh_tridiagonal

# ---------------- Part 1: arbitrary bands and linear couplings -------------
N, NB, NM = 8, 3, 2          # cells, orbitals per cell, displacements per cell
DIM = N * NB
MASS = np.array([1.0, 2.5])
KGRID = 2 * np.pi * np.arange(N) / N
CELLS = np.arange(N)


def periodic(onsite, hop):
    """Translation-invariant matrix; hop leads from cell p to cell p+1."""
    n = len(onsite)
    mat = np.zeros((N, n, N, n), complex)
    for p in range(N):
        nxt = (p + 1) % N
        mat[p, :, p, :] += onsite
        mat[nxt, :, p, :] += hop
        mat[p, :, nxt, :] += hop.conj().T
    return mat.reshape(N * n, N * n)


def bloch_matrix(onsite, hop, k):
    return onsite + hop * np.exp(-1j * k) + hop.conj().T * np.exp(1j * k)


def random_complex(rng, scale):
    return scale * (rng.normal(size=(NB, NB)) + 1j * rng.normal(size=(NB, NB)))


def random_hermitian(rng, scale):
    x = random_complex(rng, scale)
    return (x + x.conj().T) / 2


def forces(psi, D):
    return np.einsum('a,iab,b->i', psi.conj(), D, psi, optimize=True).real


def relax(H0, D, C, psi, quadratic=0.0):
    """Alternate lattice relaxation and diagonalization to self-consistency.
    quadratic != 0 adds a term quadratic in the displacements."""
    u_old = np.full(len(C), np.inf)
    for _ in range(5000):
        F = forces(psi, D)
        u = -np.linalg.solve(C + 2 * quadratic * np.diag(F), F)
        H = H0 + np.tensordot(u + quadratic * u**2, D, axes=1)
        values, vectors = np.linalg.eigh(H)
        psi = vectors[:, 0]
        if np.max(np.abs(u - u_old)) < 1e-11:
            return psi, u, values[0]
        u_old = u
    raise AssertionError("self-consistency not reached")


def total_energy(psi, u, H0, D, C):
    band = np.vdot(psi, H0 @ psi).real
    return band + u @ forces(psi, D) + 0.5 * u @ C @ u


def bloch_analysis(psi, h0, h1, K0, K1, D):
    """Bloch coefficients, couplings and phonon amplitudes, without using u."""
    bands = np.zeros((N, NB))
    states = np.zeros((N, NB, DIM), complex)
    for i, k in enumerate(KGRID):
        bands[i], c = np.linalg.eigh(bloch_matrix(h0, h1, k))
        for n in range(NB):
            states[i, n] = np.kron(np.exp(1j * k * CELLS), c[:, n]) / np.sqrt(N)
    A = np.sqrt(N) * np.einsum('ina,a->in', states.conj(), psi)
    D4 = D.reshape(N, NM, DIM, DIM)
    g = np.zeros((N, NM, N, NB, NB), complex)
    B = np.zeros((N, NM), complex)
    omega = np.zeros((N, NM))
    u = np.zeros((N, NM), complex)
    weights = []
    for j, q in enumerate(KGRID):
        dyn = bloch_matrix(K0, K1, q) / np.sqrt(np.outer(MASS, MASS))
        w2, pol = np.linalg.eigh(dyn)
        assert w2.min() > 0
        omega[j] = np.sqrt(w2)
        weight = pol / np.sqrt(2 * MASS[:, None] * omega[j][None, :])
        weights.append(weight)
        phase = np.exp(1j * q * CELLS)
        for v in range(NM):
            G = np.einsum('p,k,pkab->ab', phase, weight[:, v], D4,
                          optimize=True)
            for i in range(N):
                f = (i + j) % N
                g[j, v, i] = states[f].conj() @ G @ states[i].T
                B[j, v] += A[f].conj() @ g[j, v, i] @ A[i]
            B[j, v] /= N * omega[j, v]
        u -= 2 / N * np.outer(phase, weight @ B[j].conj())
    S = np.sum(np.abs(B)**2 * omega) / N
    return bands, A, g, B, S, u


report = []
worst_identity = worst_equation = worst_stiffness = 0.0
for seed in (1, 2, 3):
    rng = np.random.default_rng(seed)
    h0, h1 = random_hermitian(rng, 0.5), random_complex(rng, 0.12)
    H0 = periodic(h0, h1)
    K0 = np.array([[2.0, 0.3], [0.3, 2.0]])
    K1 = rng.uniform(-0.3, 0.3, size=(NM, NM))
    C = periodic(K0, K1).real
    D = np.zeros((N, NM, N, NB, N, NB), complex)
    for kappa in range(NM):
        d0, d1 = random_hermitian(rng, 1.3), random_complex(rng, 0.15)
        for p in range(N):
            nxt = (p + 1) % N
            D[p, kappa, p, :, p, :] += d0
            D[p, kappa, nxt, :, p, :] += d1
            D[p, kappa, p, :, nxt, :] += d1.conj().T
    D = D.reshape(N * NM, DIM, DIM)
    start = np.zeros(DIM, complex)
    start[:NB] = np.linalg.eigh(D[0, :NB, :NB])[1][:, -1]

    psi, u, eps = relax(H0, D, C, start)
    bands, A, g, B, S, u_modes = bloch_analysis(psi, h0, h1, K0, K1, D)
    edge = bands.min()
    E_f = total_energy(psi, u, H0, D, C) - edge
    eps_rel = eps - edge
    T = np.sum(np.abs(A)**2 * (bands - edge)) / N
    assert abs(np.sum(np.abs(A)**2) - N) < 1e-9
    assert np.max(np.abs(u_modes - u.reshape(N, NM))) < 1e-8

    # Identity: real-space energies against the reciprocal-space amplitudes.
    err = abs(E_f - eps_rel - S)
    assert err < 1e-8
    assert abs(E_f - (T - S)) < 1e-8 and abs(eps_rel - (T - 2 * S)) < 1e-8
    assert abs(u @ forces(psi, D) + 2 * S) < 1e-8
    worst_identity = max(worst_identity, err)

    # The Bloch-space polaron equation must hold for every band and k.
    for i in range(N):
        rhs = np.zeros(NB, complex)
        for j in range(N):
            for v in range(NM):
                rhs += 2 / N * B[j, v] * (g[j, v, i].conj().T @ A[(i + j) % N])
        res = np.max(np.abs((bands[i] - eps) * A[i] - rhs))
        assert res < 1e-7
        worst_equation = max(worst_equation, res)

    # Independent road: response of the relaxed total energy to stiffness.
    step = 1e-3
    relaxed = []
    for s in (1 - step, 1 + step):
        ps, us, _ = relax(H0, D, s * C, psi)
        relaxed.append(total_energy(ps, us, H0, D, s * C))
    slope = (relaxed[1] - relaxed[0]) / (2 * step)
    rel = abs(slope - (E_f - eps_rel)) / S
    assert rel < 1e-4            # finite-difference error is of order step^2
    worst_stiffness = max(worst_stiffness, rel)

    # Lattice held at 80 % of its relaxed distortion: not self-consistent.
    u_part = 0.8 * u
    val, vec = np.linalg.eigh(H0 + np.tensordot(u_part, D, axes=1))
    gap_part = total_energy(vec[:, 0], u_part, H0, D, C) - val[0]
    S_part = bloch_analysis(vec[:, 0], h0, h1, K0, K1, D)[4]
    assert abs(gap_part - 0.5 * u_part @ C @ u_part) < 1e-9
    assert abs(gap_part - S_part) > 0.05 * S

    # Quadratic coupling: amplitudes from the linear couplings no longer serve.
    p2, u2, _ = relax(H0, D, C, psi, quadratic=0.05)
    elastic_quad = 0.5 * u2 @ C @ u2
    S_quad = bloch_analysis(p2, h0, h1, K0, K1, D)[4]
    assert abs(elastic_quad - S_quad) > 1e-3 * S

    cell_weight = np.sum(np.abs(psi.reshape(N, NB))**2, axis=1)
    spread = 1 / np.sum(cell_weight**2)
    assert spread < N / 2        # a localized polaron, not a band state
    report.append((E_f, eps_rel, T, S, slope, spread,
                   gap_part, S_part, elastic_quad, S_quad))

# ---------------- Part 2: large polaron, lithium-fluoride regime -----------
mass, eps_inf, eps_static = 0.9, 2.0, 9.0     # rough typical values
hw = 0.080                                    # LO phonon energy, eV
a_cubic = 0.403                               # cubic lattice constant, nm
D_ac, c_el = 5.0, 110e9                       # eV, Pa
temperature = 300.0

hartree = sc.physical_constants['Hartree energy in eV'][0]
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
inv_kappa = 1 / eps_inf - 1 / eps_static
length = bohr / (mass * inv_kappa)            # polaron length unit, nm
energy = hartree * mass * inv_kappa**2        # polaron energy unit, eV
alpha = inv_kappa * np.sqrt(hartree * mass / (2 * hw))

h = 0.01
r = h * np.arange(1, 4501)
w = r * np.exp(-r**2 / 28)                    # w = r * psi * sqrt(4 pi)
w /= np.sqrt(np.sum(w**2) * h)
e_old = 0.0
for _ in range(400):
    inside = cumulative_trapezoid(w**2, r, initial=0)
    shell = cumulative_trapezoid(w**2 / r, r, initial=0)
    V = -(inside / r + shell[-1] - shell)
    val, vec = eigh_tridiagonal(1 / h**2 + V, np.full(len(r) - 1, -0.5 / h**2),
                                select='i', select_range=(0, 0))
    w = vec[:, 0] / np.sqrt(np.sum(vec[:, 0]**2) * h)
    if abs(val[0] - e_old) < 1e-10:
        break
    e_old = val[0]
else:
    raise AssertionError("radial equation not converged")
e_pol = val[0]
T_pol = 0.5 * np.sum(np.diff(np.concatenate(([0], w, [0])))**2) / h
V_pol = np.sum(V * w**2) * h

# Distortion energy from the phonon amplitudes, as an integral over q.
q = np.linspace(0, 12, 1201)
rho_q = np.array([np.sum(w**2 * np.sinc(x * r / np.pi)) * h for x in q])
S_pol = simpson(rho_q**2, x=q) / np.pi
E_pol = T_pol + V_pol + S_pol
assert abs(V_pol + 2 * S_pol) < 2e-5          # grid error of order h^2
assert abs(E_pol - e_pol - S_pol) < 2e-5
assert abs(S_pol / T_pol - 2) < 1e-3          # dilation law
assert abs(e_pol / E_pol - 3) < 2e-3
rms = np.sqrt(np.sum(w**2 * r**2) * h) * length

# Quantum lattice: energy of the state whose phonons follow the electron.
coulomb = hartree * bohr * inv_kappa          # eV nm
recoil = hartree * bohr**2 / (2 * mass)       # hbar^2 / 2m, eV nm^2
volume = a_cubic**3 / 4
q_zone = (6 * np.pi**2 / volume)**(1 / 3)


def follow(x):
    return coulomb * hw / np.pi / (hw + recoil * x**2)


E_follow = -quad(follow, 0, np.inf)[0]
E_follow_zone = -quad(follow, 0, q_zone)[0]
assert abs(E_follow + alpha * hw) < 1e-6

# Other neglected effects, for the classical-lattice polaron solved above.
# dE_band and dE_ac are first-order shifts of E_f; the eigenvalue shifts more.
a_cell = volume**(1 / 3) / length
k4 = 4 * np.sum(((e_pol - V) * w)**2) * h
dE_band = -a_cell**2 / 24 * 0.6 * k4 * energy
outer_q = np.linspace(q_zone * length, 12, 801)
rho_out = np.array([np.sum(w**2 * np.sinc(x * r / np.pi)) * h for x in outer_q])
lost = simpson(rho_out**2, x=outer_q) / np.pi / S_pol
density2 = np.sum(w**4 / (4 * np.pi * r**2)) * h / length**3   # nm^-3
c_eV = c_el / sc.e * 1e-27                                      # eV nm^-3
dE_ac = -D_ac**2 * density2 / (2 * c_eV)
kT = sc.k * temperature / sc.e
occupation = 1 / np.expm1(hw / kT)

# ---------------- Printed results ------------------------------------------
print("RANDOM CRYSTALS (model energy units)")
print(f"cells {N}, bands {NB}, phonon branches {NM}, crystals {len(report)}")
for number, x in enumerate(report, 1):
    print(f"crystal {number}: E_f = {x[0]:.6f}, eps-eps_c = {x[1]:.6f}")
    print(f"  band term T = {x[2]:.6f}, S from B = {x[3]:.6f}")
    print(f"  E_f-(eps-eps_c) = {x[0]-x[1]:.6f}, dE_f/ds = {x[4]:.6f}")
    print(f"  cells occupied (inverse participation) = {x[5]:.2f}")
    print(f"  80% distortion: E_f-eps gap {x[6]:.4f}, B formula {x[7]:.4f}")
    print(f"  quadratic term: lattice {x[8]:.4f}, B formula {x[9]:.4f}")
print(f"largest identity error = {worst_identity:.1e}")
print(f"largest polaron-equation residual = {worst_equation:.1e}")
print(f"largest relative stiffness-slope error = {worst_stiffness:.1e}")
print("LARGE POLARON, ROUGH LITHIUM FLUORIDE REGIME")
print(f"effective mass = {mass:.2f} electron masses")
print(f"eps_inf = {eps_inf:.1f}, eps_static = {eps_static:.1f}")
print(f"1/kappa = {inv_kappa:.4f}, LO phonon energy = {hw:.3f} eV")
print(f"cubic lattice constant = {a_cubic:.3f} nm")
print(f"coupling constant alpha = {alpha:.3f}")
print(f"polaron length unit = {length:.4f} nm, energy unit = {energy:.4f} eV")
print(f"rms radius = {rms:.3f} nm")
print(f"band (kinetic) term T = {T_pol*energy:.4f} eV")
print(f"coupling energy = {V_pol*energy:.4f} eV")
print(f"lattice energy S from q integral = {S_pol*energy:.4f} eV")
print(f"formation energy E_f = {E_pol*energy:.4f} eV")
print(f"polaron eigenvalue eps-eps_c = {e_pol*energy:.4f} eV")
print(f"E_f-(eps-eps_c) = {(E_pol-e_pol)*energy:.4f} eV")
print(f"ratios: S/T = {S_pol/T_pol:.4f}, eigenvalue/E_f = {e_pol/E_pol:.4f}")
print("NEGLECTED EFFECTS")
print(f"phonons following electron: energy = {E_follow:.4f} eV")
print(f"  same, q within zone sphere = {E_follow_zone:.4f} eV")
print(f"zone-sphere radius = {q_zone:.2f} 1/nm")
print(f"nonparabolic (cosine) band, first order = {dE_band*1e3:.2f} meV")
print(f"fraction of S outside zone sphere = {lost:.1e}")
print(f"acoustic inputs: D = {D_ac:.1f} eV, stiffness = {c_el/1e9:.0f} GPa")
print(f"acoustic coupling, first order = {dE_ac*1e3:.2f} meV")
print(f"at {temperature:.0f} K: kT = {kT:.4f} eV, LO number = {occupation:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
RANDOM CRYSTALS (model energy units)
cells 8, bands 3, phonon branches 2, crystals 3
crystal 1: E_f = -0.702642, eps-eps_c = -1.812423
  band term T = 0.407139, S from B = 1.109781
  E_f-(eps-eps_c) = 1.109781, dE_f/ds = 1.109782
  cells occupied (inverse participation) = 1.08
  80% distortion: E_f-eps gap 0.7103, B formula 1.0557
  quadratic term: lattice 0.8891, B formula 1.0674
crystal 2: E_f = -0.398470, eps-eps_c = -1.891630
  band term T = 1.094689, S from B = 1.493160
  E_f-(eps-eps_c) = 1.493160, dE_f/ds = 1.493165
  cells occupied (inverse participation) = 1.11
  80% distortion: E_f-eps gap 0.9556, B formula 1.3340
  quadratic term: lattice 2.7411, B formula 2.0515
crystal 3: E_f = -2.574358, eps-eps_c = -6.758394
  band term T = 1.609678, S from B = 4.184036
  E_f-(eps-eps_c) = 4.184036, dE_f/ds = 4.184040
  cells occupied (inverse participation) = 1.01
  80% distortion: E_f-eps gap 2.6778, B formula 4.0650
  quadratic term: lattice 2.7982, B formula 4.0088
largest identity error = 9.7e-12
largest polaron-equation residual = 1.4e-11
largest relative stiffness-slope error = 3.8e-06
LARGE POLARON, ROUGH LITHIUM FLUORIDE REGIME
effective mass = 0.90 electron masses
eps_inf = 2.0, eps_static = 9.0
1/kappa = 0.3889, LO phonon energy = 0.080 eV
cubic lattice constant = 0.403 nm
coupling constant alpha = 4.811
polaron length unit = 0.1512 nm, energy unit = 3.7038 eV
rms radius = 0.701 nm
band (kinetic) term T = 0.2010 eV
coupling energy = -0.8038 eV
lattice energy S from q integral = 0.4019 eV
formation energy E_f = -0.2010 eV
polaron eigenvalue eps-eps_c = -0.6029 eV
E_f-(eps-eps_c) = 0.4019 eV
ratios: S/T = 2.0000, eigenvalue/E_f = 3.0000
NEGLECTED EFFECTS
phonons following electron: energy = -0.3849 eV
  same, q within zone sphere = -0.3630 eV
zone-sphere radius = 15.35 1/nm
nonparabolic (cosine) band, first order = -5.96 meV
fraction of S outside zone sphere = 2.5e-10
acoustic inputs: D = 5.0 eV, stiffness = 110 GPa
acoustic coupling, first order = -7.14 meV
at 300 K: kT = 0.0259 eV, LO number = 0.0474
ALL CHECKS PASSED
```
